Appendix: ISPP slope of a leaking floating-gate cell

1. Cell and conventions

The floating gate consists of poly-Si on the tunnel-oxide side and TiN on the Al₂O₃ side. Both parts are taken as one equipotential node at potential V_FG carrying the charge Q. The channel is at zero potential and the control gate at V_CG > 0. Work-function offsets, charge inside the dielectrics and coupling to other electrodes are set to zero.

The tunnel oxide has thickness t_ox, relative permittivity ε_ox and area A_ox. The blocking layer (inter-gate dielectric) has t_ipd, ε_ipd and A_ipd. The capacitances are C_ox = ε₀ε_ox A_ox/t_ox and C_ipd = ε₀ε_ipd A_ipd/t_ipd, with the sum C_T = C_ox + C_ipd. With the gate coupling ratio α_G = C_ipd/C_T,

V_FG = α_G V_CG + Q/C_T.

The cell reaches threshold at a fixed value of V_FG. Relative to the neutral floating gate, the threshold shift is therefore ΔV_T = −Q/C_ipd, and

V_FG = α_G (V_CG − ΔV_T).   (A1)

The fields are F_tun = V_FG/t_ox and F_ipd = (V_CG − V_FG)/t_ipd, and their ratio is r = F_ipd/F_tun. Electrons enter the floating gate from the channel and leave it through the blocking layer to the control gate.

2. General statement

Let r be the field ratio at which the two currents are equal. The two voltage drops add up to V_CG = F_tun (t_ox + r t_ipd), so V_FG = V_CG t_ox/(t_ox + r t_ipd). Inserting this in (A1) gives

ΔV_T,sat = S V_CG,   S = 1 − t_ox/[α_G (t_ox + r t_ipd)].   (A2)

If r does not depend on V_CG, S is also the slope dΔV_T,sat/dV_CG.

The neutral cell has the field ratio r₀ = ε_ox A_ox/(ε_ipd A_ipd), because Q = 0 requires ε_ox A_ox F_tun = ε_ipd A_ipd F_ipd. Since t_ox/α_G = t_ox + r₀ t_ipd, (A2) becomes

S = (r − r₀) t_ipd/(t_ox + r t_ipd).   (A3)

S is positive for r > r₀, vanishes at r = r₀ and tends to 1 for r → ∞.

3. Smallest model: one node and two conductances

Each dielectric is now given an ohmic conductance, G_ox or G_ipd. The rate of change of the threshold shift is

C_ipd dΔV_T/dt = G_ox V_FG − G_ipd (V_CG − V_FG).   (A4)

At balance V_FG = V_CG G_ipd/(G_ox + G_ipd). The field ratio is then r = G_ox t_ox/(G_ipd t_ipd), independent of V_CG, and (A2) reads S = 1 − G_ipd/[α_G (G_ox + G_ipd)]. Using (A1), (A4) reduces to

dΔV_T/dt = (S V_CG − ΔV_T)/τ,   τ = C_T/(G_ox + G_ipd).

Incremental step pulse programming (ISPP) is represented by a staircase without return to zero: V_CG rises by ΔV, stays constant for a time t_p, and rises again. With q = exp(−t_p/τ), the shift at the end of step k is

ΔV_T(k) = q ΔV_T(k−1) + (1 − q) S V_CG(k).

Substitution confirms the straight-line solution

ΔV_T(k) = S [V_CG(k) − L],   L = ΔV/[exp(t_p/τ) − 1].   (A5)

Any deviation from this line is multiplied by q in each step, so it dies out. The slope of the line is S for every pulse length. The pulse length enters through the lag L alone. If the staircase stops, ΔV_T relaxes to the balance value S V_CG of (A2).

An insulating blocking layer has G_ipd = 0. Then S = 1, and τ and L take the values τ₀ = C_T/G_ox and L₀ = ΔV/[exp(t_p/τ₀) − 1]. The slope is 1.

To show the change of slope within one staircase, let the blocking layer insulate up to and including the step at V_CG = V_s, and conduct with constant G_ipd from the next step on. The two lines meet at V_s if V_s − L₀ = S (V_s − L), that is

V_s = (L₀ − S L)/(1 − S).   (A6)

With this choice the slope changes from 1 to S without a transient.

4. Numbers

The model stack is planar with equal areas. Its assumed thicknesses are t_ox = 7 nm and t_ipd = 12 nm, and the assumed tunnel-oxide permittivity is ε_ox = 4. The blocking layer is modelled as corundum with its c axis along the field, for which ε_ipd = 11.614 (compiled value, Stokey 2021). These inputs give α_G = 0.629 and r₀ = 0.344.

The assumed conductances per area are 0.006 A/(V cm²) for the tunnel oxide and 0.002 A/(V cm²) for the conducting blocking layer. The staircase has the assumed values ΔV = 0.5 V and t_p = 0.01 ms. It follows that

r = 1.75
S = 0.602
τ₀ = 0.227 ms, L₀ = 11.1 V
τ = 0.170 ms, L = 8.27 V
V_s = 15.4 V

Counting steps from V_s, and starting on the line of slope 1, the staircase gives:

Step −8: V_CG = 11.4 V, ΔV_T = 0.301 V
Step 0: V_CG = 15.4 V, ΔV_T = 4.30 V
Step 8: V_CG = 19.4 V, ΔV_T = 6.71 V

The first eight steps raise the threshold by 4.00 V, the next eight by 2.41 V. The ratio of the two rises is S. If the control gate is then held at its last value, ΔV_T approaches 11.7 V, where the two currents balance.

5. Comparison with the general statement

Equation (A2) does not require ohmic conduction. Let the two currents be I₀ h(F_tun/F₁) and I₀ h(F_ipd/F₂), with the same strictly increasing function h and the same I₀. Balance requires equal arguments, so r = F₂/F₁ is constant and (A2) holds with constant slope. The ohmic model is the case h(u) = u. The Fowler–Nordheim form h(u) = u² exp(−1/u) is another case. With an assumed F₁ = 25 V/nm and F₂ = rF₁, solving this balance numerically at the control-gate voltages of steps 0 and 8 gives a slope of 0.602, equal to the S of the ohmic model.

If r varies with V_CG, the derivative of (A2) acquires a second term:

dΔV_T,sat/dV_CG = S + V_CG [t_ipd (t_ox + r₀ t_ipd)/(t_ox + r t_ipd)²] dr/dV_CG.   (A7)

The quantity S in (A2) is then the ratio ΔV_T,sat/V_CG, and it equals the slope where dr/dV_CG = 0.

A planar equal-area stack of a single dielectric has r₀ = 1, and (A3) becomes S = (r − 1) t_ipd/(t_ox + r t_ipd). The slope vanishes when both paths follow the same current–field law, because balance then gives r = 1. In a hybrid gate the channel feeds the tunnel oxide and TiN feeds the blocking layer. If these two emitters give a constant r ≠ 1, the slope differs from zero even with a single dielectric: the assumed thicknesses and the r of Section 4 yield S = 0.321.

Conversely, the permittivity contrast of the model stack yields a finite slope at constant r = 1, namely S = 0.414. By (A3), S has the sign of r − r₀, and the permittivities and areas fix r₀.